# Why Donors and Acceptors Scatter Electrons Differently Beyond the First Born Approximation: test program

```python
# Result under test: screened centres of charge +e (donor) and -e (acceptor), with equal
# density and equal screening, scatter electrons equally in first Born order, whereas the
# exact phase shifts make the attractive centre the stronger scatterer.
# Internal units: hbar = effective mass = e^2/permittivity = 1, so the length unit is the
# effective Bohr radius. Potential: -strength*exp(-decay*r)/r; strength > 0 attracts.
# k: wave number; delta_l: phase shifts; sigma: transport cross-section.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre, loggamma, expit

LMAX = 30
ells = np.arange(LMAX + 1)
nodes, weights = np.polynomial.legendre.leggauss(200)


def phase_shifts(k, strength, decay, r_max=10.0):
    """Numerov integration on a logarithmic grid; rows: cases, columns: l."""
    k, strength, decay = [np.atleast_1d(np.asarray(v, float))[:, None]
                          for v in (k, strength, decay)]
    h, r0, gap = 0.002, 1e-4, 10
    count = int(np.log(r_max / r0) / h) + 1
    r = r0 * np.exp(h * np.arange(count))
    centrifugal = (ells + 0.5)**2

    def curvature(x):
        return centrifugal - (k * x)**2 - 2 * strength * x * np.exp(-decay * x)

    def start(x):
        return x**(ells + 0.5) * (1 - strength * x / (ells + 1))

    g = curvature(r[0])
    previous = (1 - h * h * g / 12) * start(r[0])
    g = curvature(r[1])
    chi = start(r[1]) + 0 * g
    current = (1 - h * h * g / 12) * chi
    saved = None
    for i in range(2, count):
        following = 2 * current - previous + h * h * g * chi
        previous, current = current, following
        g = curvature(r[i])
        chi = current / (1 - h * h * g / 12)
        if i == count - 1 - gap:
            saved = chi.copy()
    ra, rb = r[count - 1 - gap], r[count - 1]
    ua, ub = np.sqrt(ra) * saved, np.sqrt(rb) * chi
    ja, jb = ra * spherical_jn(ells, k * ra), rb * spherical_jn(ells, k * rb)
    ya, yb = ra * spherical_yn(ells, k * ra), rb * spherical_yn(ells, k * rb)
    return np.arctan((ua * jb - ub * ja) / (ua * yb - ub * ya))


def sigma_from_phases(delta, k):
    steps = delta[:, :-1] - delta[:, 1:]
    return 4 * np.pi / np.asarray(k)**2 * np.sum((ells[:-1] + 1) * np.sin(steps)**2, axis=1)


def sigma_born(k, decay):
    b = 4 * k**2 / decay**2
    return 2 * np.pi / k**4 * (np.log(1 + b) - b / (1 + b))


def born_phases(k, decay, lmax=LMAX):
    x = 1 + decay**2 / (2 * k**2)
    order = np.arange(lmax + 1)[:, None]
    return 0.5 * np.sum(weights * eval_legendre(order, nodes) / (x - nodes), axis=1) / k


def second_born_real(q, k, decay):
    A = np.sqrt(decay**4 + 4 * decay**2 * k**2 + k**2 * q**2)
    return 4 * np.arctan(decay * q / (2 * A)) / (q * A)


# Rough GaAs inputs and the chosen carrier density
mass, kappa, kappa_inf = 0.067, 12.9, 10.9
density_cm3 = 1e18
phonon_eV, gap_eV, lattice_nm, hole_mass = 0.036, 1.5, 0.565, 0.5
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
hartree_eV = const.physical_constants['Hartree energy in eV'][0]
kB_eV = const.k / const.e
a_nm = bohr_nm * kappa / mass
unit_eV = hartree_eV * mass / kappa**2
n_nm3 = density_cm3 * 1e-21
kF_nm = (3 * np.pi**2 * n_nm3)**(1 / 3)
kF = kF_nm * a_nm
fermi_eV = 0.5 * kF**2 * unit_eV
decay = np.sqrt(4 * kF / np.pi)


def mobility(sigma, k=kF, centres_nm3=n_nm3):
    """cm2/Vs from cross-section and wave number in internal units."""
    return const.e / const.hbar * 1e-14 / (centres_nm3 * (k / a_nm) * sigma * a_nm**2)


# First Born order: closed form, angular integral and partial-wave sum
sB = sigma_born(kF, decay)
q = np.sqrt(2 * kF**2 * (1 - nodes))
f1 = 2 / (q**2 + decay**2)
assert abs(2 * np.pi * np.sum(weights * (1 - nodes) * f1**2) / sB - 1) < 1e-8
dB = born_phases(kF, decay, 70)
l70 = np.arange(71)
assert abs(4 * np.pi / kF**2 * np.sum((l70[:-1] + 1) * np.diff(dB)**2) / sB - 1) < 1e-8
born_sum = np.sum((2 * l70 + 1) * dB)
assert abs(born_sum - np.pi / 2) < 1e-6
for l in (0, 1, 3):
    direct = quad(lambda r: 2 * kF * r * np.exp(-decay * r) * spherical_jn(l, kF * r)**2,
                  0, 20, limit=300)[0]
    assert abs(direct - dB[l]) < 1e-7

# Second Born amplitude: closed form against its one-dimensional integral
for qq in (0.3, kF, 2 * kF):
    def integrand(x):
        lam = np.sqrt(decay**2 + x * (1 - x) * qq**2)
        return (2 / (lam * (decay**2 - 2j * kF * lam))).real
    assert abs(quad(integrand, 0, 1)[0] / second_born_real(qq, kF, decay) - 1) < 1e-8
s3 = 2 * np.pi * np.sum(weights * (1 - nodes) * 2 * f1 * second_born_real(q, kF, decay))

# Weak centres: even and odd parts of the phase-shift cross-section
weak = 0.1
sp, sm = sigma_from_phases(phase_shifts(kF, [weak, -weak], decay), kF)
even_ratio = (sp + sm) / (2 * weak**2 * sB)
odd_ratio = (sp - sm) / (2 * weak**3 * s3)
assert abs(even_ratio - 1) < 5e-3
assert abs(odd_ratio - 1) < 1e-2   # next odd order enters at relative size weak**2

# Full-strength centres
delta = phase_shifts(kF, [1, -1], decay)
s_att, s_rep = sigma_from_phases(delta, kF)
assert s_att > sB > s_rep
angles = np.linspace(0, np.pi, 181)
legendre = eval_legendre(ells[:, None], np.cos(angles))
amplitude = ((2 * ells + 1) * (np.exp(2j * delta) - 1)) @ legendre / (2j * kF)
angle_ratio = np.abs(amplitude[0])**2 / np.abs(amplitude[1])**2
assert np.all(angle_ratio > 1)


# Wave weight at the centre and its link to the growth of the phase shift
def s_wave(strength):
    def rhs(r, y):
        v = np.exp(-decay * r) / r
        return [y[1], -(kF**2 + 2 * strength * v) * y[0], v * y[0]**2]
    r0, r1 = 1e-6, 10.0
    y = solve_ivp(rhs, (r0, r1), [r0 * (1 - strength * r0), 1 - 2 * strength * r0, 0],
                  method='DOP853', rtol=1e-10, atol=1e-13).y[:, -1]
    return y[2] / (y[0]**2 + (y[1] / kF)**2)


w_free, w_att, w_rep = s_wave(0), s_wave(1), s_wave(-1)
near = phase_shifts(kF, [1.01, 0.99, -0.99, -1.01], decay)[:, 0]
assert abs((near[0] - near[1]) / 0.02 / (2 * w_att / kF) - 1) < 1e-3
assert abs((near[2] - near[3]) / 0.02 / (2 * w_rep / kF) - 1) < 1e-3
assert w_att > w_free > w_rep

# A zero-energy wave that never turns over means that no bound state exists
zero = solve_ivp(lambda r, y: [y[1], -2 * np.exp(-decay * r) / r * y[0]], (1e-6, 20),
                 [1e-6, 1.0], rtol=1e-9, atol=1e-12).y
assert zero[1, -1] > 0 and np.all(zero[0] > 0)

# Longer screening range brings the two signs together; Coulomb phases show the limit
la, lr = sigma_from_phases(phase_shifts(kF, [1, -1], decay / 2, r_max=20.0), kF)
assert 1 < la / lr < s_att / s_rep
for eta in (0.7, -0.7):
    for l in range(4):
        step = loggamma(l + 2 + 1j * eta).imag - loggamma(l + 1 + 1j * eta).imag
        assert abs(step - np.arctan(eta / (l + 1))) < 1e-12


# Phase-shift sum, then screening refitted for each sign
def phase_sum(sign, d):
    exact = phase_shifts(kF, sign, d)[0]
    return np.sum((2 * ells + 1) * (sign * exact - born_phases(kF, d))) + 2 * kF / d**2


sum_att, sum_rep = phase_sum(1, decay), phase_sum(-1, decay)
fit = [brentq(lambda d: phase_sum(s, d) - np.pi / 2, 0.75 * decay, 1.25 * decay, xtol=1e-5)
       for s in (1, -1)]
fit_att, fit_rep = sigma_from_phases(phase_shifts(kF, [1, -1], fit), kF)
assert fit_att > fit_rep


# Thermal average with the chemical potential and screening of the same temperature
def thermal(T):
    t = kB_eV * T / fermi_eV
    s = np.linspace(0, np.sqrt(1 + 40 * t), 4001)

    def filling(c):
        return simpson(2 * s**2 * expit((c - s**2) / t), x=s) - 2 / 3
    c = brentq(filling, -5, 1.5)
    f = expit((c - s**2) / t)
    d = decay * np.sqrt(simpson(2 * s**2 * f * (1 - f) / t, x=s))
    x, w = np.polynomial.legendre.leggauss(48)
    low, high = 0.02, c + 14 * t
    e = low + (high - low) * (x + 1) / 2
    occ = expit((c - e) / t)
    weight = w * e**1.5 * occ * (1 - occ)
    weight /= weight.sum()
    k = kF * np.sqrt(e)
    out = [np.sum(weight * mobility(sigma_born(k, d), k))]
    for sign in (1, -1):
        sig = sigma_from_phases(phase_shifts(k, sign, d), k)
        out.append(np.sum(weight * mobility(sig, k)))
    return out


# Polar optical phonons: unscreened golden-rule rate at the Fermi energy
omega = phonon_eV / unit_eV
rate = 0.0
for change in (omega, -omega):
    kf = np.sqrt(kF**2 + 2 * change)
    rate += kf * omega * (kappa / kappa_inf - 1) * quad(
        lambda c: 1 / (kF**2 + kf**2 - 2 * kF * kf * c), -1, 1)[0]
impurity_rate = n_nm3 * a_nm**3 * kF * s_att


def phonon_ratio(T):
    return rate / np.sinh(phonon_eV / (kB_eV * T)) / impurity_rate


# Partly compensated layer and the acceptor density a Born analysis would infer
donors, acceptors = 1.25e18, 0.25e18
assert abs(donors - acceptors - density_cm3) < 1e6
mixed = (donors * s_att + acceptors * s_rep) / density_cm3
mixed_born = (donors + acceptors) * sB / density_cm3
inferred = (density_cm3 * mixed / sB - density_cm3) / 2

coulomb_eVnm = const.e / (4 * np.pi * const.epsilon_0) * 1e9
coulomb_q = 4 * np.pi * coulomb_eVnm / kappa / ((2 * kF_nm)**2 + (decay / a_nm)**2)
core_ratio = 1.0 * lattice_nm**3 / 8 / coulomb_q

print(f"mass {mass} m_e; static, optical permittivity {kappa}, {kappa_inf}")
print(f"electron density = centre density: {density_cm3:.2e} cm^-3")
print(f"effective Bohr radius a: {a_nm:.3f} nm")
print(f"Fermi wave number: {kF_nm:.4f} nm^-1; k_F a = {kF:.4f}")
print(f"Fermi energy: {fermi_eV:.4f} eV")
print(f"screening length: {a_nm/decay:.3f} nm; mu a = {decay:.4f}")
print(f"b = 4k^2/mu^2: {4*kF**2/decay**2:.3f}")
for l in range(4):
    print(f"delta_{l} Born, attr, rep (rad): {dB[l]:.4f} {delta[0,l]:.4f} {delta[1,l]:.4f}")
print(f"s-wave weight/free: attr {w_att/w_free:.4f}, rep {w_rep/w_free:.4f}")
print(f"sigma Born: {sB*a_nm**2:.3f} nm^2 = {sB*a_nm**2*100:.1f} A^2")
print(f"sigma attractive: {s_att*a_nm**2:.3f} nm^2 = {s_att*a_nm**2*100:.1f} A^2")
print(f"sigma repulsive: {s_rep*a_nm**2:.3f} nm^2 = {s_rep*a_nm**2*100:.1f} A^2")
print(f"third-order term sigma_3: {s3*a_nm**2:.3f} nm^2; /Born {s3/sB:.4f}")
print(f"half difference (attr-rep)/2 over Born: {(s_att-s_rep)/(2*sB):.4f}")
print(f"weak centres, strength {weak}: even/Born {even_ratio:.5f}")
print(f"weak centres: odd/third-order formula {odd_ratio:.5f}")
print(f"intensity ratio attr/rep: 0 deg {angle_ratio[0]:.3f}, 180 deg {angle_ratio[-1]:.3f}")
print(f"mobility at T=0, Born: {mobility(sB):.0f} cm2/Vs")
print(f"mobility at T=0, attractive: {mobility(s_att):.0f} cm2/Vs")
print(f"mobility at T=0, repulsive: {mobility(s_rep):.0f} cm2/Vs")
print(f"mobility ratio rep/attr: {s_att/s_rep:.4f}")
print(f"same ratio, screening length doubled: {la/lr:.4f}")
print(f"phase sum/(pi/2): Born {born_sum*2/np.pi:.5f}")
print(f"phase sum/(pi/2): attr {sum_att*2/np.pi:.4f}, rep {sum_rep*2/np.pi:.4f}")
print(f"refitted screening length: attr {a_nm/fit[0]:.3f}, rep {a_nm/fit[1]:.3f} nm")
print(f"refitted mobility: attr {mobility(fit_att):.0f}, rep {mobility(fit_rep):.0f} cm2/Vs")
print(f"refitted mobility ratio rep/attr: {fit_att/fit_rep:.4f}")
print(f"compensated layer: donors {donors:.2e}, acceptors {acceptors:.2e} cm^-3")
print(f"its mobility: phase shifts {mobility(mixed):.0f}, Born {mobility(mixed_born):.0f} cm2/Vs")
print(f"acceptors inferred with Born: {inferred:.3e} cm^-3")
for T in (77, 300):
    mb, ma, mr = thermal(T)
    print(f"{T} K: kT/E_F = {kB_eV*T/fermi_eV:.3f}; rep/attr ratio {mr/ma:.4f}")
    print(f"{T} K mobility Born, attr, rep: {mb:.0f} {ma:.0f} {mr:.0f} cm2/Vs")
    print(f"{T} K total phonon scattering rate/donor momentum-relaxation rate (phonon {phonon_eV} eV): {phonon_ratio(T):.4f}")
print(f"non-parabolic mass rise at E_F (gap {gap_eV} eV): {2*(1-mass)**2*fermi_eV/gap_eV:.4f}")
path = 1 / (n_nm3 * s_att * a_nm**2)
print(f"transport mean free path, donors: {path:.1f} nm; 1/(k_F path) {1/(kF_nm*path):.4f}")
print(f"centres per screening sphere: {4*np.pi/3*n_nm3*(a_nm/decay)**3:.3f}")
print(f"1 eV core over one atom cell / Coulomb at q=2k_F: {core_ratio:.4f}")
hole_decay = decay * np.sqrt(hole_mass / mass)
print(f"Born mobility, degenerate-hole screening (mass {hole_mass}): {mobility(sigma_born(kF, hole_decay)):.0f} cm2/Vs")
print("no test failed")
```

It prints:

```
mass 0.067 m_e; static, optical permittivity 12.9, 10.9
electron density = centre density: 1.00e+18 cm^-3
effective Bohr radius a: 10.189 nm
Fermi wave number: 0.3094 nm^-1; k_F a = 3.1520
Fermi energy: 0.0544 eV
screening length: 5.086 nm; mu a = 2.0033
b = 4k^2/mu^2: 9.902
delta_0 Born, attr, rep (rad): 0.3790 0.4150 -0.3428
delta_1 Born, attr, rep (rad): 0.1382 0.1459 -0.1313
delta_2 Born, attr, rep (rad): 0.0598 0.0615 -0.0581
delta_3 Born, attr, rep (rad): 0.0276 0.0280 -0.0271
s-wave weight/free: attr 1.1834, rep 0.8135
sigma Born: 9.784 nm^2 = 978.4 A^2
sigma attractive: 11.744 nm^2 = 1174.4 A^2
sigma repulsive: 7.711 nm^2 = 771.1 A^2
third-order term sigma_3: 2.158 nm^2; /Born 0.2206
half difference (attr-rep)/2 over Born: 0.2061
weak centres, strength 0.1: even/Born 0.99997
weak centres: odd/third-order formula 0.99941
intensity ratio attr/rep: 0 deg 1.180, 180 deg 1.803
mobility at T=0, Born: 5019 cm2/Vs
mobility at T=0, attractive: 4181 cm2/Vs
mobility at T=0, repulsive: 6368 cm2/Vs
mobility ratio rep/attr: 1.5230
same ratio, screening length doubled: 1.3055
phase sum/(pi/2): Born 1.00000
phase sum/(pi/2): attr 1.0461, rep 0.9558
refitted screening length: attr 4.970, rep 5.200 nm
refitted mobility: attr 4276, rep 6204 cm2/Vs
refitted mobility ratio rep/attr: 1.4508
compensated layer: donors 1.25e+18, acceptors 2.50e+17 cm^-3
its mobility: phase shifts 2957, Born 3346 cm2/Vs
acceptors inferred with Born: 3.487e+17 cm^-3
77 K: kT/E_F = 0.122; rep/attr ratio 1.4919
77 K mobility Born, attr, rep: 5282 4445 6631 cm2/Vs
77 K total phonon scattering rate/donor momentum-relaxation rate (phonon 0.036 eV): 0.0152
300 K: kT/E_F = 0.475; rep/attr ratio 1.2955
300 K mobility Born, attr, rep: 7622 6855 8881 cm2/Vs
300 K total phonon scattering rate/donor momentum-relaxation rate (phonon 0.036 eV): 0.9131
non-parabolic mass rise at E_F (gap 1.5 eV): 0.0632
transport mean free path, donors: 85.1 nm; 1/(k_F path) 0.0380
centres per screening sphere: 0.551
1 eV core over one atom cell / Coulomb at q=2k_F: 0.0068
Born mobility, degenerate-hole screening (mass 0.5): 27095 cm2/Vs
no test failed
```
